# Midgap and flat-band shifts in a high-k capacitor with interface traps

A calculation of stress damage in a gate stack has to decide which voltage shift to turn into a density of oxide charge. Capacitance–voltage curves taken before and after the stress offer at least two candidates, the shift at flat band and the shift at midgap. For the stack treated below, the flat-band shift of a p-type sample suggests $1.36\times10^{12}$ positive charges per cm², that of an n-type sample with the same damage suggests $6.1\times10^{11}$, and the midgap shift gives $9.9\times10^{11}$ for both. The reason lies in the charge that interface traps carry at each bias.

## The model

The capacitor consists of a metal gate, a HfO2 layer of thickness $t_h$ and permittivity $\varepsilon_h$, a SiO2 layer ($t_i$, $\varepsilon_i$), and silicon of uniform doping $N$. All charges are per unit area and laterally uniform. The silicon carries charge $Q_s$, the traps at its surface carry $Q_{it}$, and a fixed sheet $\sigma$ sits at the HfO2/SiO2 boundary.

Let $\psi$ be the surface potential relative to the silicon bulk, positive when the bands bend down. Energies are measured from the intrinsic level $E_i$, here called midgap, and divided by the elementary charge $q$. They are then in volts, with the same numerical value as in eV. Let $\theta=k_BT/q$, and let $s=+1$ for p-type and $s=-1$ for n-type silicon. In the bulk the Fermi level lies at $-s\phi_B$, with $\phi_B=\theta\ln(N/n_i)$ and $n_i$ the intrinsic carrier density. Downward bending by $\psi$ lowers $E_i$ by that amount, so at the surface the Fermi level lies at

$$F=\psi-s\phi_B .$$

Flat band is $\psi=0$, hence $F=-s\phi_B$. Midgap is $\psi=s\phi_B$, hence $F=0$.

## From charges to gate voltage

Count the electric displacement as positive from gate to silicon. It vanishes deep in the silicon, so Gauss's law for the silicon and its traps gives the displacement in the SiO2,

$$\mathcal D_i=-(Q_s+Q_{it}).$$

Across the charged boundary the displacement grows by $\sigma$ on going toward the silicon, so in the HfO2 $\mathcal D_h=\mathcal D_i-\sigma$. The gate voltage is the work-function difference $\phi_{ms}$, plus the bending $\psi$, plus the two layer voltages:

$$V_G=\phi_{ms}+\psi+\mathcal D_i\left(\frac{t_i}{\varepsilon_i}+\frac{t_h}{\varepsilon_h}\right)-\sigma\frac{t_h}{\varepsilon_h}.$$

The bracket is $1/C_{ox}$, the inverse capacitance of two layers in series. Writing the last term over the same $C_{ox}$ gives

$$V_G=\phi_{ms}+\psi-\frac{Q_s(\psi)+Q_{it}(\psi)+Q_{\rm eff}}{C_{ox}},\qquad Q_{\rm eff}=w\sigma,\quad w=\frac{t_h}{\varepsilon_h}C_{ox}.$$

The weight $w$ appears because the sheet changes the field only between itself and the gate. A sheet at the silicon surface would have $w=1$, and one at the gate $w=0$. The voltage therefore registers a projected charge, not the areal density itself.

Now compare the voltages before and after stress at the same $\psi$. Suppose that doping, temperature, layers and gate work function have not changed. Then $\phi_{ms}$, $\psi$ and $Q_s(\psi)$ cancel, leaving

$$\Delta V(\psi)=-\frac{\Delta Q_{\rm eff}+\Delta Q_{it}(\psi)}{C_{ox}} .$$

The first charge is independent of bias and the second is not. To read the first directly from a single shift, one needs a bias at which the added traps carry no net charge. A work-function change would add the same voltage at every $\psi$, so no choice of bias could separate it from oxide charge.

## Why traps are neutral at midgap

A donor-like trap is neutral when filled and positive when empty. An acceptor-like trap is neutral when empty and negative when filled. Let $D_d(E)$ and $D_a(E)$ be their densities per area and energy, with donors at $E<0$ and acceptors at $E>0$. With a gap of width $E_g$ (also in volts) and the occupation $f(E)=1/(1+e^{(E-F)/\theta})$,

$$Q_{it}=q\int_{-E_g/2}^{0}D_d\,(1-f)\,dE-q\int_0^{E_g/2}D_a\,f\,dE .$$

At zero temperature the result at midgap is immediate: every donor lies below the Fermi level and is filled, every acceptor lies above it and is empty, and all are neutral. At finite temperature some donors are empty and some acceptors filled. With $F=0$ the occupation obeys $1-f(-E)=f(E)$. Replacing $E$ by $-E$ in the donor integral therefore gives

$$Q_{it}(F=0)=q\int_0^{E_g/2}\left[D_d(-E)-D_a(E)\right]f(E)\,dE .$$

If the densities mirror each other about midgap, the two thermal charges cancel at any temperature. If they are constant but unequal, the remaining integral extends over a few $\theta$ and its upper limit may be taken to infinity. With $y=e^{-E/\theta}$,

$$\int_0^\infty\frac{dE}{1+e^{E/\theta}}=\theta\int_0^1\frac{dy}{1+y}=\theta\ln2,$$

so the residue is $q\theta\ln2\,(D_d-D_a)$. It is small because only traps within about a thermal energy of midgap contribute.

## Why flat band mixes the charges

Take $D_d=D_a=D$, constant. The two integrals combine into

$$Q_{it}=qD\left[\frac{E_g}{2}-\int_{-E_g/2}^{E_g/2}f\,dE\right],$$

and the occupation integrates to

$$\int_{-E_g/2}^{E_g/2}f\,dE=\theta\ln\frac{1+e^{(F+E_g/2)/\theta}}{1+e^{(F-E_g/2)/\theta}}\simeq F+\frac{E_g}{2}.$$

The last step requires the Fermi level to lie several $\theta$ from both band edges, so that the first exponential is large and the second small. Hence

$$Q_{it}\simeq-qDF .$$

At flat band $F=-s\phi_B$, and the traps hold $+sqD\phi_B$. In p-type silicon these are donors between the Fermi level and midgap, empty and positive. In n-type silicon they are acceptors between midgap and the Fermi level, filled and negative. With $\Delta D$ the added trap density,

$$\Delta V_{mg}=-\frac{\Delta Q_{\rm eff}}{C_{ox}},\qquad
\Delta V_{fb}=-\frac{\Delta Q_{\rm eff}+sq\,\Delta D\,\phi_B}{C_{ox}} .$$

Subtracting them yields the trap density,

$$\Delta D=\frac{sC_{ox}}{q\phi_B}\left(\Delta V_{mg}-\Delta V_{fb}\right).$$

If the density varies with energy, but only slowly on the scale of $\theta$, this is approximately its average between midgap and the bulk Fermi level. A narrow peak close to the bulk Fermi level can spoil that reading.

## Numbers for a HfO2/SiO2 stack

Take 5 nm of HfO2 with relative permittivity 20 on 1 nm of SiO2 with 3.9. The equivalent SiO2 thickness is $1+5\times3.9/20=1.975$ nm, and $C_{ox}=1.748$ µF/cm². With $N=10^{17}$ cm⁻³, $n_i=10^{10}$ cm⁻³ and $\theta=25.85$ mV at 300 K, $\phi_B=0.4167$ V. The gap is 1.12 eV.

Let the stress add $2\times10^{12}$ positive charges per cm² at the HfO2/SiO2 boundary and raise the trap density from $10^{11}$ to $10^{12}$ cm⁻² eV⁻¹. The weight is

$$w=\frac{5/20}{1/3.9+5/20}=0.494,$$

so the projected number is $9.87\times10^{11}$ cm⁻². The added traps hold $9\times10^{11}\times0.4167=3.75\times10^{11}$ elementary charges per cm² at flat band. Divided by $C_{ox}$, the two contributions are 90.5 mV and 34.4 mV:

- p-type: $\Delta V_{mg}=-90.5$ mV and $\Delta V_{fb}=-90.5-34.4\simeq-124.8$ mV;
- n-type: $\Delta V_{mg}=-90.5$ mV and $\Delta V_{fb}=-90.5+34.4\simeq-56.1$ mV.

Reading oxide charge from flat band would thus overstate the projected charge by 38% in the p-type sample and understate it by 38% in the n-type one. The midgap value is right for the projected charge, yet it is about half the true sheet density. Recovering $2\times10^{12}$ cm⁻² requires knowing where the sheet lies, so that one can divide by $w$.

Temperature separates the two shifts in another way. At 400 K, with the gap held fixed and $n_i\propto T^{3/2}e^{-E_g/2\theta}$, $\phi_B$ falls to 0.354 V. With both voltages of the pair taken at 400 K and compared at the same $\psi$, the midgap shift stays at −90.5 mV, while the p-type flat-band shift shrinks to −119.7 mV.

## Finding the two points on a measured curve

An experiment measures capacitance, not $\psi$. The link is the silicon charge. In the next two expressions let $\psi$ stand for the potential at depth $x$ in the silicon, which is zero in the bulk and equals the surface potential at $x=0$. For p-type silicon in depletion the charge density is $qN(e^{-\psi/\theta}-1)$. Multiplying Poisson's equation by $d\psi/dx$ and integrating from the bulk gives

$$\frac12\left(\frac{d\psi}{dx}\right)^2=\frac{qN}{\varepsilon_s}\left[\theta(e^{-\psi/\theta}-1)+\psi\right].$$

Here $\varepsilon_s$ is the silicon permittivity, with relative value 11.7. Gauss's law turns the surface field into

$$Q_s=-\sqrt{2\varepsilon_sqN\theta\left(e^{-\psi/\theta}+\psi/\theta-1\right)}\qquad(\psi>0).$$

Minority carriers are omitted; at midgap their surface density is $n_i$, or $10^{-7}N$. The capacitance $C_s=-dQ_s/d\psi$ depends on $\psi$, doping and temperature, but not on the oxide charge. If traps do not follow the ac signal, the measured value is $C_{ox}C_s/(C_{ox}+C_s)$, and a given capacitance marks the same $\psi$ before and after stress.

Whether traps follow depends on the supply of carriers. Consider a trap that exchanges holes with p-type silicon, with capture coefficient $c$ and surface hole density $p_s$:

$$\frac{df}{dt}=-cp_sf+e_p(1-f).$$

In equilibrium the right side vanishes, so the emission rate is $e_p=cp_sf/(1-f)$ and the total relaxation rate is $cp_s+e_p=cp_s/(1-f)$. A small ac potential $\delta\psi$ changes $p_s$ by $-p_s\delta\psi/\theta$. At angular frequency $\omega$, linearizing gives

$$\delta f=\frac{f(1-f)}{1+i\omega\tau(1-f)}\frac{\delta\psi}{\theta},\qquad\tau=\frac1{cp_s}.$$

The trap charge changes by $-q\int D\,\delta f\,dE$. Put $h=1-f$, for which $dh=f(1-f)\,dE/\theta$. For constant $D$, away from the band edges, the real part of the trap capacitance is

$$C_{it}=qD\int_0^1\frac{dh}{1+\omega^2\tau^2h^2}=qD\,\frac{\arctan\omega\tau}{\omega\tau}.$$

The same result holds for n-type silicon with electrons in place of holes.

Taking $c=10^{-8}$ cm³/s as a rough value, $\tau$ is 1 ns at flat band, where $p_s=N$, and 10 ms at midgap, where $p_s=n_i$. At 1 MHz, $\omega\tau$ is 0.006 at flat band and $6\times10^4$ at midgap. The traps respond almost fully at the first point and hardly at all at the second. Electron exchange, left out here, would roughly double the small trap capacitance at midgap if its capture coefficient were similar, which leaves it negligible.

Responding traps act in parallel with the silicon and raise the capacitance. The ideal flat-band capacitance is then reached at a bias further into depletion, and the displacement is larger after stress because there are more traps. To find its size, I solved numerically for the bias at which the capacitance of silicon and responding traps, in series with $C_{ox}$, equals the trap-free value. The p-type flat-band shift read at 1 MHz is −99.6 mV instead of −124.8 mV, and the n-type one is −81.4 mV instead of −56.1 mV. The midgap readings move by less than 0.1 mV.

The error at flat band hides much of the trap contribution. Inserting the p-type 1 MHz readings in the formula for $\Delta D$ gives $2.4\times10^{11}$ instead of $9\times10^{11}$ cm⁻² eV⁻¹. In this example midgap is thus safer against trap response, a second reason distinct from trap neutrality. The advantage has limits. The midgap error grows roughly in proportion to $c$, reaching 0.2 mV for $c=10^{-7}$ cm³/s. It also grows with temperature: at 400 K the larger $n_i$ brings $\omega\tau$ at midgap down to about 180, and the p-type midgap reading at 1 MHz moves by about 5 mV with hole exchange alone. Finally, the curve is shallow at midgap, so a 1% drift in measured capacitance between the two curves moves the midgap reading by 10 mV and the flat-band reading by only about 2 mV.

The slow bias sweep has the opposite requirement: traps must reach equilibrium at each bias. If they kept their flat-band charge all the way to midgap, the midgap shift would equal the flat-band shift. The sweep must therefore be slow compared with 10 ms near midgap, or more for a smaller $c$.

## When midgap is the wrong point

The argument singles out the energy at which the traps are neutral. Let donors give way to acceptors at $E_0$ instead of zero. Repeating the integral for constant density gives $Q_{it}\simeq-qD(F-E_0)$, so the midgap shift acquires an error $-q\,\Delta D\,E_0/C_{ox}$. For $E_0=0.05$ V this is −4.1 mV, or 4.6% of the oxide-charge shift.

In the extreme case that all traps are acceptor-like, $E_0=-E_g/2$ and the error is +46 mV, half the quantity sought. For p-type silicon the flat-band Fermi level is then closer to the neutrality level than midgap is. The trap contribution to the true flat-band shift is $34.4\times(0.56-0.4167)/0.4167\simeq12$ mV, so flat band would be the better choice if that shift could be read faithfully. Read at 1 MHz with the responding traps described above, its error grows to about 37 mV, and most of the advantage is lost.

The difference $\Delta V_{mg}-\Delta V_{fb}$ does not contain $E_0$. It still yields $\Delta D$, but these two shifts cannot reveal $E_0$: a constant trap charge looks like oxide charge. The donor–acceptor division must come from other knowledge of the traps.

Smaller errors arise near $F=0$. If the stress adds $1.2\times10^{12}$ donors and $6\times10^{11}$ acceptors per cm² and eV, the thermal residue shifts the midgap voltage by −1.0 mV. Level degeneracy acts similarly. With factors $g_d$ and $g_a$, the charged-state probabilities at distance $E$ from midgap are $1/(1+g_de^{E/\theta})$ and $1/(1+g_ae^{E/\theta})$. Each integrates to $\theta\ln(1+1/g)$. For $g_d=2$, $g_a=4$ and equal added densities of $9\times10^{11}$ cm⁻² eV⁻¹, the error is −0.4 mV.

## Beside a real gate stack

The parameters are rough values for a HfO2/SiO2 capacitor on silicon. The stack is thicker than those of scaled logic transistors, and $10^{12}$ cm⁻² eV⁻¹ is high for a good silicon interface; it stands for a damaged one. The dangling-bond defect at the Si/SiO2 interface has its donor transition in the lower half of the gap and its acceptor transition in the upper half, which supports the assumed division there. It need not hold for other defects or semiconductors.

The assumption most exposed in a high-k stack is that oxide charge stays fixed. Traps at the HfO2/SiO2 boundary can exchange holes with silicon by tunnelling through the SiO2. With a rough barrier of 4.5 eV and effective mass of 0.4 electron masses, the exponential tunnelling factor lengthens the trap times to about 1 ms at flat band and $9\times10^3$ s at midgap. Suppose the stress adds $3\times10^{11}$ such traps per cm² and eV, also neutral at midgap. Ignoring the potential drop in the SiO2, their charge at flat band corresponds to $q\times3\times10^{11}\times0.4167\,w/C_{ox}=5.7$ mV. That amount, 6% of the midgap shift, is the most that can be left behind in a sweep from flat band to midgap. Levels far from midgap release their holes quickly, so a linear sweep lasting 1 to 10 s leaves about half of it and moves the midgap shift by roughly 3 mV, or 3%.

Dielectric breakdown, direct tunnelling and carrier degeneracy are also neglected, and estimates show them to be small for these numbers. At flat band and midgap after stress, the largest fields are 0.33 MV/cm in SiO2 and 0.25 MV/cm in HfO2, far below breakdown fields of several MV/cm or more. Direct tunnelling was estimated with barriers of 3.1 and 1.5 eV and masses of 0.5 and 0.15 in SiO2 and HfO2. Multiplying the thermal carrier flux at density $N$ by the transmission at the band edge gives about $3\times10^{-12}$ A/cm². The thermal energy of the carriers and the lowering of the barriers by the oxide fields raise this by less than a factor of ten. This counts carriers from the silicon only; electrons injected from a gate of work function 4.1 eV into p-type silicon at flat band give about $5\times10^{-9}$ A/cm². Both remain negligible against an ac current of 0.03 A/cm² for 10 mV at 1 MHz. Leakage through defects is not included and may be much larger. The doping is 0.3% of a rough band density of states of $3\times10^{19}$ cm⁻³, so Boltzmann statistics suffice for the silicon carriers.
